# Edge-dislocation density of a GaN epilayer from its twist width: test program

```python
# Result under test: Dunn-Kogh density of randomly placed edge dislocations,
#   D = beta^2 / (2 pi ln2 b^2),
# beta = FWHM of the Gaussian twist distribution (rad), b = Burgers length,
# D = dislocation lines per area. The closure behind it is: mean difference of
# two independent orientations = b / h, with spacing h = D**(-1/2).
# The program also sizes what this closure and the Gaussian shape leave out.
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import j0

ARCSEC = constants.arcsec
PER_NM2_TO_PER_CM2 = 1e14
burgers = 0.319              # nm, rough typical GaN in-plane lattice parameter
fwhm_arcsec = 300.0
poisson_ratio = 0.3          # round value, isotropic elasticity
wall_distance = 200.0        # nm, less than the in-wall spacing: wall formula invalid
instrument_arcsec = 20.0     # round value
beta = fwhm_arcsec * ARCSEC


def dunn_kogh(width_rad):
    """Density in nm^-2 from a FWHM in rad."""
    return width_rad**2 / (2 * np.pi * np.log(2) * burgers**2)


# --- Elastic field of one edge dislocation, Burgers vector 1 along x ---
x, y, nu = sp.symbols("x y nu", positive=True)
r2 = x**2 + y**2
ux = (sp.atan(y / x) + x * y / (2 * (1 - nu) * r2)) / (2 * sp.pi)
uy = -((1 - 2 * nu) * sp.log(r2) / (4 * (1 - nu))
       + (x**2 - y**2) / (4 * (1 - nu) * r2)) / (2 * sp.pi)
divergence = sp.diff(ux, x) + sp.diff(uy, y)
for comp, var in ((ux, x), (uy, y)):
    laplacian = sp.diff(comp, x, 2) + sp.diff(comp, y, 2)
    assert sp.simplify((1 - 2 * nu) * laplacian + sp.diff(divergence, var)) == 0
rotation = (sp.diff(uy, x) - sp.diff(ux, y)) / 2
assert sp.simplify(rotation + x / (2 * sp.pi * r2)) == 0

gradients = [sp.lambdify((x, y), sp.simplify(sp.diff(c, v)).subs(nu, poisson_ratio),
                         "numpy") for c in (ux, uy) for v in (x, y)]
n_angle = 720
phi = (np.arange(n_angle) + 0.5) * 2 * np.pi / n_angle
cx, sy = np.cos(phi), np.sin(phi)
ux_x, ux_y, uy_x, uy_y = [g(cx, sy) for g in gradients]
circuit_x = 2 * np.pi * np.mean(-ux_x * sy + ux_y * cx)
circuit_y = 2 * np.pi * np.mean(-uy_x * sy + uy_y * cx)
assert abs(circuit_x - 1) < 1e-9 and abs(circuit_y) < 1e-9

# --- Wall of dislocations (spacing 1): misorientation must be b/h = 1 ---
rotation_number = sp.lambdify((x, y), rotation.subs(nu, poisson_ratio), "numpy")
sites = np.arange(-100000, 100001, dtype=float)
wall_jump = abs(np.sum(rotation_number(3.0, sites))
                - np.sum(rotation_number(-3.0, sites)))
assert abs(wall_jump - 1) < 1e-4

# --- Density from the definition: numerical sigma and mean difference ---
sigma = brentq(lambda s: np.exp(-(beta / 2)**2 / (2 * s**2)) - 0.5,
               beta / 10, beta, xtol=1e-15)
grid = np.linspace(-8, 8, 1601)
weight = np.exp(-grid**2 / 2)
weight /= weight.sum()
mean_difference = sigma * (weight @ np.abs(grid[:, None] - grid[None, :]) @ weight)
density_numeric = (mean_difference / burgers)**2
density = dunn_kogh(beta)
assert abs(density_numeric / density - 1) < 1e-4
assert abs(density * PER_NM2_TO_PER_CM2 - 4.8e8) < 0.05e8
spacing = density**-0.5

# --- One family of walls: formula needs walls farther apart than the
# dislocations inside them, which the distance used here does not satisfy ---
density_walls = beta / (np.sqrt(2 * np.pi * np.log(2)) * burgers * wall_distance)
wall_spacing_numeric = burgers / mean_difference
assert abs(density_walls * wall_distance * wall_spacing_numeric - 1) < 1e-4


# --- Random array: rotation in units b*sqrt(D), lengths in units D**(-1/2) ---
def characteristic(tau, inner, outer, n_radius=1500):
    log_s = np.linspace(np.log(inner), np.log(outer), n_radius)
    s = np.exp(log_s)
    integrand = 2 * np.pi * s**2 * (1 - j0(tau[:, None] / (2 * np.pi * s)))
    return np.exp(-trapezoid(integrand, log_s, axis=1))


def fwhm_from_characteristic(tau, values):
    def profile(w):
        return trapezoid(np.cos(w * tau) * values, tau)
    return 2 * brentq(lambda w: profile(w) - profile(0.0) / 2, 0.0, 3.0)


tau_grid = np.linspace(0, 20, 401)
gauss_width = fwhm_from_characteristic(tau_grid, np.exp(-tau_grid**2 / 2))
assert abs(gauss_width - beta / sigma) < 1e-6

rng = np.random.default_rng(7)
inner, outer, n_samples = 0.05, 3.0, 150000
counts = rng.poisson(np.pi * (outer**2 - inner**2), n_samples)
owner = np.repeat(np.arange(n_samples), counts)
radius = np.sqrt(rng.uniform(inner**2, outer**2, owner.size))
angle = rng.uniform(0, 2 * np.pi, owner.size)
sampled = np.bincount(owner, weights=np.cos(angle) / (2 * np.pi * radius),
                      minlength=n_samples)
variance_formula = np.log(outer / inner) / (4 * np.pi)
variance_sampled = np.mean(sampled**2)
assert abs(variance_sampled / variance_formula - 1) < 0.03   # sampling noise
tau_test = np.array([0.7, 1.5, 2.5])
char_sampled = np.array([np.mean(np.cos(t * sampled)) for t in tau_test])
char_formula = characteristic(tau_test, inner, outer)
assert np.max(np.abs(char_sampled - char_formula)) < 0.01    # sampling noise

# Outer radius at which the elastic variance equals the Dunn-Kogh variance
matched_log = brentq(lambda q: density * burgers**2 * q / (4 * np.pi) - sigma**2,
                     1, 50)
assert abs(matched_log - np.pi**2) < 1e-6
matched_radius = burgers * np.exp(matched_log)


def elastic_fwhm(dens, cutoff, n_tau=401, n_radius=1500):
    tau = np.linspace(0, 20, n_tau)
    root = np.sqrt(dens)
    values = characteristic(tau, burgers * root, cutoff * root, n_radius)
    return burgers * root * fwhm_from_characteristic(tau, values)


elastic_rows = []
for cutoff in (1000.0, 10000.0):
    solved = brentq(lambda d: elastic_fwhm(d, cutoff) - beta, 3e-6, 5e-5,
                    xtol=1e-11)
    shift = elastic_fwhm(solved, cutoff, 801, 3000) / beta - 1
    assert abs(shift) < 0.003
    elastic_rows.append((cutoff, elastic_fwhm(density, cutoff), solved, shift))

# --- Shear strain seen by an in-plane rocking scan ---
directions = np.arange(180) * np.pi / 180
scan_square = []
for alpha in directions:
    gx, gy = np.cos(alpha), np.sin(alpha)      # diffraction vector direction
    tilt = -gy * (gx * ux_x + gy * uy_x) + gx * (gx * ux_y + gy * uy_y)
    scan_square.append(np.mean(tilt**2))
rotation_square = np.mean(((uy_x - ux_y) / 2)**2)
shear_factor = np.mean(scan_square) / rotation_square
assert abs(shear_factor - (1 + 1 / (8 * (1 - poisson_ratio)**2))) < 1e-6

# --- Finite lateral size and instrument, if 300 arcsec were a raw width ---
half_sinc = brentq(lambda q: np.sinc(q)**2 - 0.5, 0.1, 0.9)
slit_numeric = abs(quad(lambda p: np.cos(2 * np.pi * half_sinc * p), -0.5, 0.5)[0])**2
assert abs(slit_numeric - 0.5) < 1e-8
plane_distance = burgers * np.sqrt(3) / 2      # (10-10) planes
size_width = 2 * half_sinc * plane_distance / spacing
density_size = dunn_kogh(np.sqrt(beta**2 - size_width**2))
density_instrument = dunn_kogh(np.sqrt(beta**2 - (instrument_arcsec * ARCSEC)**2))

C = PER_NM2_TO_PER_CM2
print(f"Burgers length b = {burgers:.3f} nm")
print(f"twist FWHM = {fwhm_arcsec:.0f} arcsec = {beta:.4e} rad")
print(f"FWHM squared = {beta**2:.4e} rad^2")
print(f"b squared = {burgers**2 * 1e-14:.4e} cm^2")
print(f"constant 2 pi ln2 = {2 * np.pi * np.log(2):.4f}")
print(f"Gaussian sigma = {sigma:.4e} rad = {sigma / ARCSEC:.1f} arcsec")
print(f"mean orientation difference = {mean_difference:.4e} rad")
print(f"wall misorientation / (b/h), summed = {wall_jump:.5f}")
print(f"density, Dunn-Kogh formula = {density * C:.3e} cm^-2")
print(f"density, numerical road = {density_numeric * C:.3e} cm^-2")
print(f"mean spacing D^(-1/2) = {spacing:.0f} nm")
for width in (290.0, 310.0):
    print(f"density for FWHM {width:.0f} arcsec = "
          f"{dunn_kogh(width * ARCSEC) * C:.3e} cm^-2")
print(f"factor if 300 arcsec were sigma = {(beta / sigma)**2:.3f}")
print(f"density if 300 arcsec were sigma = {density * (beta / sigma)**2 * C:.2e} cm^-2")
print(f"walls {wall_distance:.0f} nm apart (formula invalid): density = {density_walls * C:.2e} cm^-2")
print(f"Monte Carlo variance / formula = {variance_sampled / variance_formula:.4f}")
print(f"largest characteristic-function error = "
      f"{np.max(np.abs(char_sampled - char_formula)):.4f}")
print(f"ln(R/r0) matching Dunn-Kogh variance = {matched_log:.3f}")
print(f"matching outer radius for r0 = b: {matched_radius / 1000:.2f} um")
for cutoff, width, solved, shift in elastic_rows:
    print(f"elastic random array, R = {cutoff / 1000:.0f} um:")
    print(f"  FWHM at Dunn-Kogh density = {width / ARCSEC:.0f} arcsec")
    print(f"  density giving 300 arcsec = {solved * C:.2e} cm^-2")
    print(f"  ratio to Dunn-Kogh density = {solved / density:.2f}")
    print(f"  FWHM shift on finer grid = {100 * shift:.4f} percent")
print(f"Poisson ratio = {poisson_ratio:.2f}")
print(f"variance factor from shear strain = {shear_factor:.3f}")
print(f"(10-10) plane distance = {plane_distance:.4f} nm")
print(f"size width for L = mean spacing = {size_width / ARCSEC:.0f} arcsec")
print(f"density after removing size width = {density_size * C:.2e} cm^-2")
print(f"instrument width = {instrument_arcsec:.0f} arcsec")
print(f"density after removing instrument = {density_instrument * C:.3e} cm^-2")
print("PASS")
```

Running it gives:

```
Burgers length b = 0.319 nm
twist FWHM = 300 arcsec = 1.4544e-03 rad
FWHM squared = 2.1154e-06 rad^2
b squared = 1.0176e-15 cm^2
constant 2 pi ln2 = 4.3552
Gaussian sigma = 6.1764e-04 rad = 127.4 arcsec
mean orientation difference = 6.9693e-04 rad
wall misorientation / (b/h), summed = 0.99998
density, Dunn-Kogh formula = 4.773e+08 cm^-2
density, numerical road = 4.773e+08 cm^-2
mean spacing D^(-1/2) = 458 nm
density for FWHM 290 arcsec = 4.460e+08 cm^-2
density for FWHM 310 arcsec = 5.097e+08 cm^-2
factor if 300 arcsec were sigma = 5.545
density if 300 arcsec were sigma = 2.65e+09 cm^-2
walls 200 nm apart (formula invalid): density = 1.09e+09 cm^-2
Monte Carlo variance / formula = 0.9955
largest characteristic-function error = 0.0025
ln(R/r0) matching Dunn-Kogh variance = 9.870
matching outer radius for r0 = b: 6.17 um
elastic random array, R = 1 um:
  FWHM at Dunn-Kogh density = 137 arcsec
  density giving 300 arcsec = 1.65e+09 cm^-2
  ratio to Dunn-Kogh density = 3.46
  FWHM shift on finer grid = -0.0000 percent
elastic random array, R = 10 um:
  FWHM at Dunn-Kogh density = 209 arcsec
  density giving 300 arcsec = 9.12e+08 cm^-2
  ratio to Dunn-Kogh density = 1.91
  FWHM shift on finer grid = 0.0000 percent
Poisson ratio = 0.30
variance factor from shear strain = 1.255
(10-10) plane distance = 0.2763 nm
size width for L = mean spacing = 110 arcsec
density after removing size width = 4.13e+08 cm^-2
instrument width = 20 arcsec
density after removing instrument = 4.752e+08 cm^-2
PASS
```
